# Tenfold slowing of light near the edge of a Bragg stop band: test program

```python
"""
Result under test: in an infinite lossless Bragg grating the group velocity is
    v_g = v0*sqrt(1 - (kappa/delta)^2),  |delta| > kappa,
so v_g = v0/10 at |delta|/kappa = 1/sqrt(0.99), about 1.005.
Symbols: delta = (omega - omega_Bragg)/v0, detuning as an inverse length;
kappa = coupling per length; q = Bloch wavenumber minus beta_B;
beta_B = pi/period; v0 = c/n_g, group velocity without the grating;
A, B = forward and backward envelopes; time factor exp(-i omega t).
"""
import numpy as np
from scipy.constants import c
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, minimize_scalar


def coupled_matrix(delta, kappa=1.0):
    return np.array([[delta, kappa], [-kappa, -delta]], dtype=complex)


def bloch_q(delta, kappa=1.0):
    """Eigenvalue of the coupled-mode matrix with the larger real part."""
    values = np.linalg.eigvals(coupled_matrix(delta, kappa))
    return values[np.argmax(values.real)]


def slowdown_numeric(delta, loss_half=0.0, step=1e-6):
    """|d Re(q)/d delta| by central difference, with kappa = 1."""
    upper = bloch_q(delta + step + 1j * loss_half).real
    lower = bloch_q(delta - step + 1j * loss_half).real
    return abs(upper - lower) / (2 * step)


# --- Coupled-mode dispersion, velocity and the tenfold point ---
target = 0.1
ratio = 1 / np.sqrt(1 - target**2)
for x in (1.001, 1.005, 1.05, 1.5, 3.0, -1.005, -2.0):
    formula = np.sqrt(1 - 1 / x**2)
    assert abs(1 / slowdown_numeric(x) / formula - 1) < 1e-5
gap_values = np.linalg.eigvals(coupled_matrix(0.5))
assert np.max(np.abs(gap_values.real)) < 1e-12
assert abs(np.max(gap_values.imag) - np.sqrt(0.75)) < 1e-12
ratio_root = brentq(lambda x: 1 / slowdown_numeric(x) - target, 1.0005, 2.0)
assert abs(ratio_root - ratio) < 1e-6

# Energy flow: the eigenvector must give the same velocity as the slope.
values, vectors = np.linalg.eig(coupled_matrix(ratio))
forward = vectors[:, np.argmax(values.real)]
back_fraction = abs(forward[1] / forward[0])**2
energy_velocity = (1 - back_fraction) / (1 + back_fraction)
assert abs(energy_velocity - 1 / slowdown_numeric(ratio)) < 1e-6
assert abs(back_fraction - 9 / 11) < 1e-9

# Curvature of the dispersion relation at the tenfold point.
q_unit = np.sqrt(ratio**2 - 1)
h = 1e-4
curvature = (bloch_q(ratio + h) - 2 * bloch_q(ratio)
             + bloch_q(ratio - h)).real / h**2
assert abs(curvature / (-1 / q_unit**3) - 1) < 1e-3

# Weak uniform loss, such as absorption: attenuation grows by the slowdown
# factor. Backscattering from random roughness grows faster.
tiny_alpha = 1e-5
loss_gain = 2 * bloch_q(ratio + 0.5j * tiny_alpha).imag / tiny_alpha
assert abs(loss_gain / 10 - 1) < 1e-4


# --- Full wave equation, no slow-envelope approximation ---
# Units beta_B = 1 and v0 = 1; permittivity 1 + 4*kappa*cos(2z).
def full_wave_frequency(q, kappa, band):
    harmonics = 1 + 2 * np.arange(-3, 3)
    stiffness = np.diag((harmonics + q)**2)
    size = len(harmonics)
    permittivity = np.eye(size) + 2 * kappa * (
        np.eye(size, k=1) + np.eye(size, k=-1))
    squares = eigh(stiffness, permittivity, eigvals_only=True)
    return np.sqrt(squares[band])


def full_wave_tenfold(kappa):
    """Detuning/kappa on both branches; also from gap centre/half-gap."""
    edge = [full_wave_frequency(0.0, kappa, b) for b in (0, 1)]
    centre, half_gap = (edge[0] + edge[1]) / 2, (edge[1] - edge[0]) / 2
    nominal, centred = [], []
    for band, sign in ((0, -1), (1, 1)):
        dq = 1e-2 * kappa

        def excess(u):
            q = sign * u * kappa
            slope = (full_wave_frequency(q + dq, kappa, band)
                     - full_wave_frequency(q - dq, kappa, band)) / (2 * dq)
            return slope - target

        u = brentq(excess, 0.02, 0.5)
        w = full_wave_frequency(sign * u * kappa, kappa, band)
        nominal.append(abs(w - 1) / kappa)
        centred.append(abs(w - centre) / half_gap)
    return nominal, centred


for weak in (1e-4, 3e-4, 1e-3):
    nominal, centred = full_wave_tenfold(weak)
    assert max(abs(v - ratio) for v in nominal) < 3 * weak
    assert max(abs(v - ratio) for v in centred) < 0.1 * weak + 2e-6


# --- Finite grating with abrupt ends ---
def transmission(delta, length):
    transfer = expm(1j * coupled_matrix(delta) * length)
    incoming_back = -transfer[1, 0] / transfer[1, 1]
    return transfer[0, 0] + transfer[0, 1] * incoming_back


def relative_delay(length):
    step = 1e-7
    phase = np.angle(transmission(ratio + step, length)
                     / transmission(ratio - step, length))
    return phase / (2 * step * length)


length_res, length_anti = 3 * np.pi / q_unit, 3.5 * np.pi / q_unit
delay_res, delay_anti = relative_delay(length_res), relative_delay(length_anti)
power_res = abs(transmission(ratio, length_res))**2
power_anti = abs(transmission(ratio, length_anti))**2
assert abs(delay_res / 100 - 1) < 1e-3
assert abs(delay_anti - 1) < 1e-3
assert abs(power_res - 1) < 1e-6 and abs(power_anti - 0.01) < 1e-6

# --- Silicon strip-waveguide grating, rough typical inputs ---
wavelength_nm, n_eff, n_group = 1550.0, 2.4, 4.2
kappa_mm, loss_db_cm = 10.0, 2.0
dn_dT, bare_gvd = 2e-4, 1e-24          # 1/K and s^2/m
lam_mm = wavelength_nm * 1e-6
v0 = c / n_group
delta_mm = ratio * kappa_mm
margin_mm = delta_mm - kappa_mm
q_mm = bloch_q(delta_mm, kappa_mm).real
to_nm = lam_mm**2 / (2 * np.pi * n_group) * 1e6
to_ghz = v0 * 1e3 / (2 * np.pi) * 1e-9
beta_mm = 2 * np.pi * n_eff / lam_mm
nominal, centred = full_wave_tenfold(kappa_mm / beta_mm)

alpha_mm = loss_db_cm * np.log(10) / 10 / 10
loss_half = alpha_mm / 2 / kappa_mm
lossy_q = bloch_q(delta_mm + 0.5j * alpha_mm, kappa_mm)
lossy_db_cm = 2 * lossy_q.imag * 10 * 10 / np.log(10)
lossy_slow = slowdown_numeric(ratio, loss_half)
best = minimize_scalar(lambda x: -slowdown_numeric(x, loss_half),
                       bounds=(0.99, 1.02), method="bounded",
                       options={"xatol": 1e-7})

index_margin = margin_mm * lam_mm / (2 * np.pi)
cooling = index_margin / dn_dT
warm_delta = delta_mm + 2 * np.pi / lam_mm * dn_dT * 0.1
warm_speed = 1 / slowdown_numeric(warm_delta / kappa_mm)
gvd = curvature / (kappa_mm * 1e3) / v0**2
pulse_s = 1e-9
bare_change = bare_gvd * v0**2 * delta_mm * 1e3


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Tenfold detuning/coupling, formula", ratio, digits=7)
show("Same from numerical root search", ratio_root, digits=7)
show("Fractional distance above band edge", ratio - 1, digits=4)
show("Backward/forward power ratio", back_fraction)
show("Velocity ratio from energy flow", energy_velocity)
print("Example inputs (rough typical values)")
show("Bragg wavelength", wavelength_nm, "nm")
show("Effective index", n_eff)
show("Group index without grating", n_group)
show("Coupling", kappa_mm, "1/mm")
show("Bare-guide loss", loss_db_cm, "dB/cm")
show("Thermo-optic coefficient", dn_dT, "1/K")
show("Bare-guide dispersion magnitude", bare_gvd * 1e24, "ps^2/m")
print("Example results, ideal infinite grating")
show("Scalar-model index modulation", kappa_mm * lam_mm / np.pi, digits=3)
show("Detuning for tenfold slowing", delta_mm, "1/mm", 6)
show("Bloch wavenumber offset q", q_mm, "1/mm", 4)
show("Detuning in wavelength", delta_mm * to_nm, "nm", 4)
show("Detuning in frequency", delta_mm * to_ghz, "GHz", 4)
show("Distance to edge", margin_mm, "1/mm", 4)
show("Distance to edge in wavelength", margin_mm * to_nm * 1e3, "pm", 3)
show("Distance to edge in frequency", margin_mm * to_ghz, "GHz", 3)
show("Unperturbed group velocity", v0, "m/s", 4)
show("Slow group velocity", v0 * energy_velocity, "m/s", 4)
show("Slow group index", n_group / energy_velocity, digits=4)
print("Full wave equation at this coupling (nondispersive index)")
show("Coupling/beta_B", kappa_mm / beta_mm, digits=3)
show("Ratio from nominal Bragg, lower branch", nominal[0], digits=6)
show("Ratio from nominal Bragg, upper branch", nominal[1], digits=6)
show("Ratio from gap centre, lower branch", centred[0], digits=6)
show("Ratio from gap centre, upper branch", centred[1], digits=6)
print("Neglected effects")
show("Attenuation at this detuning, uniform loss", lossy_db_cm, "dB/cm", 3)
show("Slowdown with loss, same detuning", lossy_slow, digits=3)
show("Largest slowdown with loss", -best.fun, digits=3)
show("Detuning/coupling of that maximum", best.x, digits=5)
show("Index error equal to edge distance", index_margin, digits=3)
show("Cooling that reaches the edge", cooling, "K", 3)
show("Velocity ratio after 0.1 K warming", warm_speed, digits=3)
show("Lossless grating dispersion d2q/domega2", gvd * 1e24, "ps^2/m", 3)
show("Lossless dispersion length, 1 ns pulse", pulse_s**2 / abs(gvd) * 100, "cm", 3)
show("Fractional change of v0 over detuning", bare_change, digits=2)
show("Finite lossless length with qL = 3 pi", length_res / kappa_mm, "mm", 4)
show("Its narrow-band delay/(L/v0)", delay_res, digits=4)
show("Its power transmission", power_res, digits=4)
show("Finite lossless length with qL = 3.5 pi", length_anti / kappa_mm, "mm", 4)
show("Its narrow-band delay/(L/v0)", delay_anti, digits=4)
show("Its power transmission", power_anti, digits=4)
print("done: every assertion held")
```

Printed output:

```
Tenfold detuning/coupling, formula: 1.005038
Same from numerical root search: 1.005038
Fractional distance above band edge: 0.005038
Backward/forward power ratio: 0.81818
Velocity ratio from energy flow: 0.1
Example inputs (rough typical values)
Bragg wavelength: 1550 nm
Effective index: 2.4
Group index without grating: 4.2
Coupling: 10 1/mm
Bare-guide loss: 2 dB/cm
Thermo-optic coefficient: 0.0002 1/K
Bare-guide dispersion magnitude: 1 ps^2/m
Example results, ideal infinite grating
Scalar-model index modulation: 0.00493
Detuning for tenfold slowing: 10.0504 1/mm
Bloch wavenumber offset q: 1.005 1/mm
Detuning in wavelength: 0.915 nm
Detuning in frequency: 114.2 GHz
Distance to edge: 0.05038 1/mm
Distance to edge in wavelength: 4.59 pm
Distance to edge in frequency: 0.572 GHz
Unperturbed group velocity: 7.138e+07 m/s
Slow group velocity: 7.138e+06 m/s
Slow group index: 42
Full wave equation at this coupling (nondispersive index)
Coupling/beta_B: 0.00103
Ratio from nominal Bragg, lower branch: 1.00375
Ratio from nominal Bragg, upper branch: 1.00632
Ratio from gap centre, lower branch: 1.00504
Ratio from gap centre, upper branch: 1.00504
Neglected effects
Attenuation at this detuning, uniform loss: 19.5 dB/cm
Slowdown with loss, same detuning: 9.32
Largest slowdown with loss: 11.9
Detuning/coupling of that maximum: 1.0013
Index error equal to edge distance: 1.24e-05
Cooling that reaches the edge: 0.0621 K
Velocity ratio after 0.1 K warming: 0.161
Lossless grating dispersion d2q/domega2: -1.93e+07 ps^2/m
Lossless dispersion length, 1 ns pulse: 5.17 cm
Fractional change of v0 over detuning: 5.1e-05
Finite lossless length with qL = 3 pi: 9.378 mm
Its narrow-band delay/(L/v0): 100
Its power transmission: 1
Finite lossless length with qL = 3.5 pi: 10.94 mm
Its narrow-band delay/(L/v0): 1
Its power transmission: 0.01
done: every assertion held
```
